Frozen charge and the centre of a ferroelectric loop

PREMISES

Lecturer: A model AlScN film fills 0 < x < d, with Mo at x = 0 and Al at x = d. All quantities depend on x alone, and E, D and P count as positive when they point from Mo to Al. The applied voltage V is that of Mo relative to Al. Inside the film D = εE + P, where ε = ε_r ε₀ is the same everywhere and in both polarisation states. The polarisation is uniform, reaches both electrodes, and has the value +P_s or −P_s whatever the field. Its own energy density f(P) is even in P. The charge density ρ(x) is frozen, so it is the same in both states.

Student: Which voltage do you call the centre of the loop?

Lecturer: The energetic centre V_c is the applied voltage at which the two states have equal free energy per area.

Student: Two different metals also give a built-in voltage. What is its sign?

Lecturer: Let Φ be a work function and e the elementary charge. An electron at the film's edge has the Fermi energy of the adjoining metal plus Φ, if the contact adds no dipole of its own. That is an assumption of the model, for both polarisation states. The Fermi level of Mo lies eV below that of Al, so the electron energy at the Mo edge minus that at the Al edge is −eV + Φ_Mo − Φ_Al. Division by −e gives the voltage across the film:

V_i = ∫₀ᵈ E dx = V + V_bi, with V_bi = −(Φ_Mo − Φ_Al)/e.

The values compiled by Richard Tran (2019) are 4.39 eV for polycrystalline Mo and 4.31 eV for Al(100). They give V_bi = −0.0800 V in this model.

WRONG ATTEMPT (its answer is false)

Student: I take a film with d = 50 nm and put positive charge of uniform density ρ₀ = eN into a layer 0 < x < w next to Mo, with w = 5 nm. I assume N = 10¹⁹ cm⁻³ and ε_r = 15. Elsewhere ρ is zero.

W1. Since P is uniform, Gauss's law dD/dx = ρ becomes ε dE/dx = ρ. With Q(x) = ∫₀ˣ ρ(x′) dx′ and ⟨Q⟩ for its average over the film, the field is

E(x) = V_i/d + E_ρ(x), E_ρ(x) = [Q(x) − ⟨Q⟩]/ε.

W2. Here Q = ρ₀x inside the layer and Q = ρ₀w beyond it, so ⟨Q⟩ = ρ₀w(1 − w/2d). The charge's field at the Mo contact is

E_ρ(0) = −ρ₀w(1 − w/2d)/ε = −5.73 × 10⁷ V/m.

W3. The polarisation feels this field, so the loop is centred where the applied and built-in voltages cancel it: V_i/d + E_ρ(0) = 0.

W4. Hence V_c = −V_bi − d E_ρ(0) = 2.95 V. (WRONG)

THE SYMPTOM

Lecturer: Read the field at another point. What does W2 give beyond the charged layer?

Student: There Q = ρ₀w, so E_ρ = ρ₀w²/(2εd) = 3.02 × 10⁶ V/m. It has the opposite sign.

Lecturer: Put that value into W3 in place of E_ρ(0).

Student: Then V_c = −V_bi − ρ₀w²/(2ε) = −0.0708 V. But I chose the contact because the field is strongest there.

Lecturer: The definition of V_c contains no choice of point. One film at one voltage has one free-energy difference between its two states, yet your rule gives two centres, one on each side of −V_bi. The rule therefore does not compute the centre.

THE FAULTY LINE

Student: Which line fails? The field in W2 is real.

Lecturer: W1 and W2 are right. W3 fails, because it lets the field at one point act on the polarisation of the whole film. A uniform P couples to the integral of the field across the film, and for the charge's part that integral is

∫₀ᵈ E_ρ dx = (1/ε) ∫₀ᵈ [Q(x) − ⟨Q⟩] dx = 0.

The strong negative field in part of the layer and the weaker positive field over the rest of the film cancel in this integral.

Student: You have now asserted a coupling to the integral, just as I asserted a coupling to the local field. Why should I prefer yours?

Lecturer: Because it follows from the free energy, which we now write down with the sources included.

THE MENDED DERIVATION

Lecturer: Let σ be the free charge per area on the Mo electrode. The field inside the metal is zero, so σ = D(0), and Gauss's law gives D(x) = σ + Q(x). Therefore

E(x) = [σ + Q(x) − P]/ε.

Integrate across the film and set the result equal to V_i:

σ = P + εV_i/d − ⟨Q⟩.

Put σ back into E:

E(x) = V_i/d + [Q(x) − ⟨Q⟩]/ε.

The polarisation has dropped out. At a given V_i, both states have the same field at every point.

Student: Then the field energy cannot tell them apart. Where does the difference come from?

Lecturer: From the charge that the source moves. To bring σ from Al to Mo, the battery does work Vσ, and the electrons' energy in the two metals changes by σ(Φ_Mo − Φ_Al)/e = −V_bi σ. The free energy per area, with the battery included, is

G = d f(P) + ½ε ∫₀ᵈ E² dx − (V + V_bi)σ.

Insert σ and collect what depends on P:

G = d f(P) − V_i P + terms without P.

Since f(P_s) = f(−P_s),

G(+P_s) − G(−P_s) = −2P_s V_i = −2P_s (V + V_bi).

For P_s ≠ 0 this vanishes at one voltage:

V_c = −V_bi.

The profile ρ(x) was never specified, so the result holds for every integrable frozen profile under the stated premises.

Student: I still object. A positive charge attracts the negative end of a dipole. How can it have no preference between the two directions?

Lecturer: Look for the ends. The bound charge density belonging to P is −dP/dx, which is zero inside the film because P is uniform. What remains is a sheet −P at x = 0 and a sheet +P at x = d. Let φ_ρ be the potential of the frozen charge with the electrodes held at zero potential. Its energy with the two sheets is

−P φ_ρ(0) + P φ_ρ(d) = 0,

because φ_ρ is zero at both electrodes. Both ends of the polarisation sit where the frozen charge produces no potential.

Student: Then does ρ leave no trace in the loop at all?

Lecturer: It leaves one in the electrode charge. The formula for σ contains −⟨Q⟩ in both states, so the loop of σ against V moves along the charge axis by −⟨Q⟩ = −0.00761 C/m². It does not move along the voltage axis.

Student: A loop is read from its two switching voltages, though, and you compared energies at rest. Could the charge shift the midpoint of those voltages?

Lecturer: Let the reversal pass through uniform intermediate values of P. The part of G that depends on P is g(P, V_i) = d f(P) − V_i P, and it satisfies g(P, V_i) = g(−P, −V_i). The barrier for leaving +P_s at V_i therefore equals the barrier for leaving −P_s at −V_i. If switching occurs at a fixed barrier height, the two switching voltages lie symmetrically about V_i = 0, and their midpoint is again −V_bi.

THE SIZE OF THE ERROR

Student: For my film the centre is then −V_bi = (Φ_Mo − Φ_Al)/e.

Lecturer: That is V_c = 0.0800 V, with or without the charged layer. Your answer was 2.95 V. The error is

−d E_ρ(0) = ρ₀w(d − w/2)/ε = 2.87 V,

which is 36 times the correct shift. These numbers belong to the model with the assumed N and ε_r.

Student: Can I show from the energies alone that my voltage is not the centre?

Lecturer: Assume P_s = 1 C/m². At your voltage the drop across the film is V_i = 2.87 V, and the free energies differ by

G(+P_s) − G(−P_s) = −2P_s V_i = −5.73 J/m².

At the centre this difference has to be zero.

WHAT DIRECT CONTACT CONTRIBUTES

Student: Suppose the charged layer next to Mo is not ferroelectric. It keeps the same ε, but P is zero for 0 < x < w. Does the theorem survive?

Lecturer: The premise of direct contact is gone, so we recompute. Let p(x) be zero in the layer and P beyond it, with film average ⟨p⟩ = P(1 − w/d). The same steps give

σ = ⟨p⟩ + εV_i/d − ⟨Q⟩,
E(x) = V_i/d + E_ρ(x) − [p(x) − ⟨p⟩]/ε.

The field now depends on P. In ½ε∫E² dx, the term linear in P is −P ∫_w^d E_ρ dx, because E_ρ and p − ⟨p⟩ both average to zero over the film. The source term contributes −V_i P(1 − w/d). Beyond the layer E_ρ has the constant value ρ₀w²/(2εd), so the two terms add up to

−P(d − w)[V_i/d + ρ₀w²/(2εd)].

All other terms are even in P. The two states have equal free energy when the bracket vanishes:

V_c = −V_bi − ρ₀w²/(2ε) = −0.0708 V.

Student: That is the second value my faulty rule produced.

Lecturer: In this altered film the whole polarised region lies in that one constant field, so reading the field there gives the correct average. In your original film the polarisation also fills the charged layer. The average then runs from electrode to electrode, and it is zero.

Student: So I should average the charge's field over the region that carries the polarisation, and compare the result with V_i/d.

Lecturer: Yes, for uniform P in that region and constant ε. When the region is the whole film, the frozen charge drops out and V_c = −V_bi.